# Density Limit of a Magneto-Optical Trap from Reabsorbed Photons: a program that tests the result

```python
"""Density limit of a magneto-optical trap set by reabsorbed photons.

Result under test:
  n_max = (kx + ky + kz) c / (6 sigma_L^2 (q - 1) I),  q = sigma_R / sigma_L
and, for a quadrupole trap of two-level atoms,
  n_max = (16/3) (|delta|/Gamma) (mu A / hbar Gamma) / (sigma_0 (q - 1)).
I: intensity of each of six beams; s0 = I/I_sat; S = 6 s0;
sigma_L, sigma_R: cross sections for laser light and for scattered light;
sigma_0: resonant weak-light cross section; kx, ky, kz: spring constants;
delta: laser minus atomic frequency; Gamma: decay rate; A: axial gradient.
The Bloch calculations use Gamma = 1 and cross sections in units of sigma_0.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

RAISE = np.array([[0, 1], [0, 0]], dtype=complex)   # basis: excited, ground
LOWER = RAISE.T.copy()
EXCITED = RAISE @ LOWER
ONE = np.eye(2)
TRACE = np.array([1, 0, 0, 1], dtype=complex)


def driven_atom(delta, rabi):
    """Liouvillian and steady density matrix for a complex Rabi frequency."""
    ham = -delta * EXCITED + 0.5 * (rabi * RAISE + np.conj(rabi) * LOWER)
    liou = -1j * (np.kron(ham, ONE) - np.kron(ONE, ham.T))
    liou = liou + np.kron(LOWER, LOWER)
    liou = liou - 0.5 * (np.kron(EXCITED, ONE) + np.kron(ONE, EXCITED.T))
    system = liou.copy()
    system[0] = TRACE
    rho = np.linalg.solve(system, np.array([1, 0, 0, 0], dtype=complex))
    return liou, rho.reshape(2, 2)


def reabsorption(delta, sat):
    """sigma_L, and the elastic and inelastic parts of sigma_R / sigma_L."""
    rabi = np.sqrt(sat / 2)
    liou, rho = driven_atom(delta, rabi)
    population = rho[0, 0].real
    dipole = np.trace(LOWER @ rho)
    nu = np.linspace(-200, 200, 40001)      # frequency minus laser frequency
    step = nu[1] - nu[0]
    # Shifting the stationary mode leaves traceless matrices unaffected.
    regular = liou - np.outer(rho.flatten(), TRACE)
    shift = 1j * nu[:, None, None] * np.eye(4)
    start_emit = (LOWER @ rho - dipole * rho).flatten()
    start_probe = (RAISE @ rho - rho @ RAISE).flatten()
    emit = np.linalg.solve(-regular + shift, start_emit[None, :, None])[:, :, 0]
    probe = np.linalg.solve(-regular - shift, start_probe[None, :, None])[:, :, 0]
    spectrum = (emit @ RAISE.T.flatten()).real / np.pi
    absorption = 0.5 * (probe @ LOWER.T.flatten()).real
    elastic_power = abs(dipole) ** 2
    assert abs(spectrum.sum() * step + elastic_power - population) < 1e-6 * population
    sigma_laser = population / rabi ** 2
    norm = population * sigma_laser
    elastic = elastic_power * absorption[len(nu) // 2] / norm
    inelastic = np.sum(spectrum * absorption) * step / norm
    return sigma_laser, elastic, inelastic


# Round model parameters
wavelength = 800e-9
gamma = 2 * np.pi * 6e6
delta = -2.0
s0 = 0.5
gradient = 0.1
moment = const.physical_constants["Bohr magneton"][0]
atoms = 1e7
temperature = 100e-6

k = 2 * np.pi / wavelength
sigma0 = 3 * wavelength ** 2 / (2 * np.pi)
i_sat = const.hbar * k * const.c * gamma / (2 * sigma0)
intensity = s0 * i_sat
sat = 6 * s0
d0 = 1 + 4 * delta ** 2
zeeman = moment * gradient / (const.hbar * gamma)   # linewidths per metre

# Cross sections of the driven atom
ratio_l, q_el, q_inel = reabsorption(delta, sat)
q = q_el + q_inel
sigma_l = ratio_l * sigma0
s = sat / d0
assert abs(ratio_l * (d0 + sat) - 1) < 1e-9
assert abs(q_el * (1 + s) ** 2 - 1) < 1e-6
assert q > 1

# Elastic probe cross section from a second field with averaged phase
rabi = np.sqrt(sat / 2)
weak = 1e-3
rates = []
for phase in 2 * np.pi * np.arange(8) / 8:
    extra = weak * np.exp(1j * phase)
    _, rho_two = driven_atom(delta, rabi + extra)
    rates.append(-np.imag(np.conj(extra) * np.trace(LOWER @ rho_two)))
probe_sigma = np.mean(rates) / weak ** 2
assert abs(probe_sigma / (ratio_l / (1 + s)) - 1) < 1e-4

# Weak-drive law, including the change of sign at |delta| = sqrt(5)/2
weak_sat = 1e-3
for trial in (-0.5, -1.0, -1.25, -2.0, -3.0):
    _, el, inel = reabsorption(trial, weak_sat)
    slope = 0.25 - 1.5 / (1 + 4 * trial ** 2)
    assert abs((el + inel - 1) / weak_sat - slope) < 0.01 * abs(slope) + 5e-4
    assert (el + inel > 1) == (abs(trial) > np.sqrt(5) / 2)


# Spring constants from the difference of two scattering forces
def pair_force(shift):
    towards = 1 / (1 + sat + 4 * (delta - shift) ** 2)
    back = 1 / (1 + sat + 4 * (delta + shift) ** 2)
    return const.hbar * k * gamma / 2 * s0 * (towards - back)


small = 1e-6
kappa_z = -pair_force(zeeman * small) / small
kappa_x = -pair_force(0.5 * zeeman * small) / small
kappa_formula = 8 * k * s0 * abs(delta) * moment * gradient / (d0 + sat) ** 2
assert abs(kappa_z / kappa_formula - 1) < 1e-5
assert abs(kappa_x / kappa_z - 0.5) < 1e-5


def density_limit(ratio):
    return 16 / 3 * abs(delta) * zeeman / (sigma0 * (ratio - 1))


n_max = density_limit(q)
n_general = (kappa_z + 2 * kappa_x) * const.c / (
    6 * sigma_l ** 2 * (q - 1) * intensity)
assert abs(n_general / n_max - 1) < 1e-5


# Forces inside a uniform ellipsoid by integration along rays
def chord(point, direction, axes):
    """Distance from an interior point to the surface against direction."""
    a = np.sum(direction ** 2 / axes ** 2, axis=-1)
    b = np.sum(point * direction / axes ** 2, axis=-1)
    c = np.sum(point ** 2 / axes ** 2) - 1
    return (b + np.sqrt(b * b - a * c)) / a


def light_forces(point, axes, density):
    mu, weight = np.polynomial.legendre.leggauss(60)
    phi = 2 * np.pi * np.arange(120) / 120
    m, p = np.meshgrid(mu, phi, indexing="ij")
    sine = np.sqrt(1 - m * m)
    rays = np.stack([sine * np.cos(p), sine * np.sin(p), m], axis=-1)
    solid = weight[:, None] * (2 * np.pi / 120)
    flux = np.sum((solid * chord(point, rays, axes))[..., None] * rays, axis=(0, 1))
    repel = 6 * sigma_l ** 2 * q * intensity * density / (4 * np.pi * const.c) * flux
    before = chord(point, np.eye(3), axes)
    after = chord(point, -np.eye(3), axes)
    depth = sigma_l * density
    shadow = sigma_l * intensity / const.c * (
        np.expm1(-depth * before) - np.expm1(-depth * after))
    return repel, shadow


def oblate_factor(ecc):
    return (1 - np.sqrt(1 - ecc ** 2) / ecc * np.arcsin(ecc)) / ecc ** 2


factor_z = 1 / 3 + (1 - 1 / q) / 6
ecc = brentq(lambda e: oblate_factor(e) - factor_z, 0.05, 0.9999)
aspect = np.sqrt(1 - ecc ** 2)
place = np.array([0.3, 0.2, -0.4])
# The continuum forces are tested in the formal limit of vanishing optical
# depth, so this length (m) is far below the distance between real atoms.
tiny = 1e-9
assert 2 * tiny * sigma_l * n_max < 1e-5
repel, shadow = light_forces(place * tiny, tiny * np.ones(3), n_max)
assert np.allclose(-repel / shadow, q, rtol=1e-5)
axes = tiny * np.array([1, 1, aspect])
point = place * axes
repel, shadow = light_forces(point, axes, n_max)
trap = -np.array([kappa_x, kappa_x, kappa_z]) * point
residual = np.linalg.norm(trap + repel + shadow) / np.linalg.norm(trap)
assert residual < 1e-4


# Gaussian cloud of unit width: forces in units of sigma_L^2 I n(0) w / c
def gauss_shadow(r):
    result = []
    for axis in range(3):
        rest = np.sum(r ** 2) - r[axis] ** 2
        before = quad(lambda u: np.exp(-u * u / 2), -10, r[axis])[0]
        after = quad(lambda u: np.exp(-u * u / 2), r[axis], 10)[0]
        result.append(-np.exp(-rest / 2) * (before - after))
    return np.array(result)


def gauss_repel(r):
    radius = np.linalg.norm(r)
    inside = quad(lambda u: u * u * np.exp(-u * u / 2), 0, radius)[0]
    return 6 * q * inside * r / radius ** 3


def divergence(field, r, h=1e-3):
    return sum((field(r + h * e)[i] - field(r - h * e)[i]) / (2 * h)
               for i, e in enumerate(np.eye(3)))


spot = np.array([0.7, 0.4, -0.9])
div_ratio = -divergence(gauss_repel, spot) / divergence(gauss_shadow, spot)
assert abs(div_ratio / q - 1) < 1e-4
wing = np.array([2.0, 0.0, 0.0])
wing_ratio = -gauss_repel(wing)[0] / gauss_shadow(wing)[0]
assert wing_ratio < 0.9 * q

# Size and validity of the example cloud
radius_x = (3 * atoms / (4 * np.pi * n_max * aspect)) ** (1 / 3)
radius_z = aspect * radius_x
thermal_x = np.sqrt(const.k * temperature / kappa_x)
thermal_z = np.sqrt(const.k * temperature / kappa_z)

print(f"Wavelength: {wavelength * 1e9:.0f} nm")
print(f"Linewidth Gamma/2pi: {gamma / (2 * np.pi) / 1e6:.1f} MHz")
print(f"Detuning delta/Gamma: {delta:.1f}")
print(f"Saturation parameter per beam s0: {s0:.2f}")
print(f"Total saturation parameter S: {sat:.2f}")
print(f"Axial field gradient: {gradient:.2f} T/m")
print(f"Magnetic moment (one Bohr magneton): {moment:.4e} J/T")
print(f"Atom number: {atoms:.1e}")
print(f"Temperature: {temperature * 1e6:.0f} microkelvin")
print(f"Resonant cross section sigma_0: {sigma0:.4e} m^2")
print(f"Saturation intensity: {i_sat:.3f} W/m^2")
print(f"Intensity per beam: {intensity:.3f} W/m^2")
print(f"D0 = 1 + 4 delta^2/Gamma^2: {d0:.1f}")
print(f"s = S/D0: {s:.4f}")
print(f"Laser cross section sigma_L: {sigma_l:.4e} m^2")
print(f"Elastic part of q: {q_el:.4f}")
print(f"Inelastic part of q: {q_inel:.4f}")
print(f"q = sigma_R/sigma_L: {q:.4f}")
print(f"Reabsorption cross section sigma_R: {q * sigma_l:.4e} m^2")
print(f"Weak-drive estimate of q: {1 + sat * (0.25 - 1.5 / d0):.4f}")
print(f"Threshold |delta|/Gamma at weak drive: {np.sqrt(5) / 2:.4f}")
print(f"Zeeman shift in linewidths per metre: {zeeman:.2f} 1/m")
print(f"Axial spring constant: {kappa_z:.4e} N/m")
print(f"Radial spring constant: {kappa_x:.4e} N/m")
print(f"Density limit: {n_max:.4e} m^-3")
print(f"Density limit: {n_max * 1e-6:.3e} cm^-3")
print(f"Axial depolarization factor: {factor_z:.4f}")
print(f"Cloud aspect ratio axial/radial: {aspect:.4f}")
print(f"Relative residual of force balance, thin limit: {residual:.1e}")
print(f"Radial semi-axis: {radius_x * 1e3:.3f} mm")
print(f"Axial semi-axis: {radius_z * 1e3:.3f} mm")
print(f"Radial thermal rms size: {thermal_x * 1e3:.3f} mm")
print(f"Axial thermal rms size: {thermal_z * 1e3:.3f} mm")
print(f"Laser optical depth, radial diameter: {2 * radius_x * n_max * sigma_l:.3f}")
print(f"Resonant optical depth, radial diameter: {2 * radius_x * n_max * sigma0:.2f}")
print(f"Gaussian cloud, divergence ratio / q: {div_ratio / q:.4f}")
print(f"Gaussian cloud, force ratio / q on a beam axis at 2 widths: {wing_ratio / q:.4f}")
limits = []
for beam in (0.1, 0.5, 1.0):
    _, el, inel = reabsorption(delta, 6 * beam)
    limits.append(density_limit(el + inel))
    print(f"s0 = {beam:.1f}: q = {el + inel:.4f}, n_max = {limits[-1] * 1e-6:.3e} cm^-3")
assert limits[0] > limits[1] > limits[2] > 0
print("all assertions hold")
```

Printed output:

```
Wavelength: 800 nm
Linewidth Gamma/2pi: 6.0 MHz
Detuning delta/Gamma: -2.0
Saturation parameter per beam s0: 0.50
Total saturation parameter S: 3.00
Axial field gradient: 0.10 T/m
Magnetic moment (one Bohr magneton): 9.2740e-24 J/T
Atom number: 1.0e+07
Temperature: 100 microkelvin
Resonant cross section sigma_0: 3.0558e-13 m^2
Saturation intensity: 15.317 W/m^2
Intensity per beam: 7.658 W/m^2
D0 = 1 + 4 delta^2/Gamma^2: 17.0
s = S/D0: 0.1765
Laser cross section sigma_L: 1.5279e-14 m^2
Elastic part of q: 0.7225
Inelastic part of q: 0.5755
q = sigma_R/sigma_L: 1.2980
Reabsorption cross section sigma_R: 1.9832e-14 m^2
Weak-drive estimate of q: 1.4853
Threshold |delta|/Gamma at weak drive: 1.1180
Zeeman shift in linewidths per metre: 233.27 1/m
Axial spring constant: 1.4568e-19 N/m
Radial spring constant: 7.2838e-20 N/m
Density limit: 2.7323e+16 m^-3
Density limit: 2.732e+10 cm^-3
Axial depolarization factor: 0.3716
Cloud aspect ratio axial/radial: 0.8685
Relative residual of force balance, thin limit: 1.0e-06
Radial semi-axis: 0.465 mm
Axial semi-axis: 0.404 mm
Radial thermal rms size: 0.138 mm
Axial thermal rms size: 0.097 mm
Laser optical depth, radial diameter: 0.388
Resonant optical depth, radial diameter: 7.77
Gaussian cloud, divergence ratio / q: 1.0000
Gaussian cloud, force ratio / q on a beam axis at 2 widths: 0.5803
s0 = 0.1: q = 1.0871, n_max = 9.351e+10 cm^-3
s0 = 0.5: q = 1.2980, n_max = 2.732e+10 cm^-3
s0 = 1.0: q = 1.4056, n_max = 2.007e+10 cm^-3
all assertions hold
```
